# Speed of a Ferroelectric Domain Wall in Overdamped Quartic Dynamics: verification in Python

```python
# Result under test: speed of a flat 180-degree ferroelectric wall obeying
#   drag*dP/dt = g*d2P/dx2 + a*P - b*P**3 + field,
# namely  v = sqrt(g*b/2)/drag * (P1 + P3 - 2*P2),
# where P1 < P2 < P3 are the roots of b*P**3 - a*P - field = 0.
# P3 fills the left side, P1 the right side; v > 0 means motion to the right.
# a, b: Landau coefficients; g: gradient coefficient; drag: viscosity (ohm m).
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def roots_of(field, a, b):
    return np.sort(np.roots([b, 0.0, -a, -field]).real)


def formula_speed(field, a, b, g, drag):
    p1, p2, p3 = roots_of(field, a, b)
    return np.sqrt(g * b / 2) / drag * (p1 + p3 - 2 * p2)


def branch_mismatch(v, field, a, b, g, drag):
    """Difference at P2 of the slopes -dP/dx carried from P1 and from P3."""
    p1, p2, p3 = roots_of(field, a, b)
    eps = 1e-4 * (p3 - p1)
    c1, c3 = 3 * b * p1**2 - a, 3 * b * p3**2 - a
    low = (drag * v + np.sqrt((drag * v)**2 + 4 * g * c1)) / (2 * g)
    high = (-drag * v + np.sqrt((drag * v)**2 + 4 * g * c3)) / (2 * g)

    def rhs(p, s):
        return (drag * v - (field + a * p - b * p**3) / s) / g

    ends = []
    for start, slope in ((p1 + eps, low), (p3 - eps, high)):
        sol = solve_ivp(rhs, (start, p2), [slope * eps], method="DOP853",
                        rtol=1e-10, atol=1e-11 * slope * (p3 - p1))
        assert sol.success
        ends.append(sol.y[0, -1])
    return ends[0] - ends[1]


def shooting_speed(field, a, b, g, drag):
    scale = np.sqrt(a * g) / drag
    return brentq(branch_mismatch, -3 * scale, 3 * scale,
                  args=(field, a, b, g, drag), xtol=1e-11 * scale)


def evolve(p, field, a, b, g, drag, dx, duration, cap=0.01, radius=None):
    """Explicit time integration; radius adds the cylindrical term."""
    dt = min(1.2 * drag / (4 * g / dx**2 + 3 * a), cap * drag / a)
    steps = int(np.ceil(duration / dt))
    dt = duration / steps
    p = p.copy()
    for _ in range(steps):
        q = np.concatenate((p[:1], p, p[-1:]))
        bend = (q[2:] - 2 * p + q[:-2]) / dx**2
        if radius is not None:
            bend += (q[2:] - q[:-2]) / (2 * dx * radius)
        p += dt / drag * (g * bend + a * p - b * p * p * p + field)
    return p


def wall_position(p, dx):
    return dx * np.sum((p - p[-1]) / (p[0] - p[-1])) - dx / 2


def simulated_speed(field, a, b, g, drag, dx, length, duration, inner=None):
    """Start from a sharp step; measure over the second half of the run."""
    x = np.arange(int(round(length / dx))) * dx
    p = np.where(x < 0.2 * length, 1.0, -1.0) * np.sqrt(a / b)
    radius = None if inner is None else inner + x
    half = duration / 2
    middle = evolve(p, field, a, b, g, drag, dx, half, radius=radius)
    final = evolve(middle, field, a, b, g, drag, dx, half, radius=radius)
    x1, x2 = wall_position(middle, dx), wall_position(final, dx)
    return (x2 - x1) / half, (x1 + x2) / 2, x, final


# ---------- example parameters (round, rough hafnia regime) ----------
MV_CM, UC_CM2, NM = 1e8, 1e-2, 1e-9
p_zero, e_coercive = 20 * UC_CM2, 2 * MV_CM
g, drag, field = 1e-9, 0.30, 1 * MV_CM
thickness, travel, temperature = 10 * NM, 10 * NM, 300.0
a = 1.5 * np.sqrt(3) * e_coercive / p_zero
b = a / p_zero**2
ell, tau = np.sqrt(g / a), drag / a
pars = (a, b, g, drag)

# coercive field from the definition: largest restoring field on the branch
grid = np.linspace(-p_zero, 0, 200001)
assert abs(np.max(b * grid**3 - a * grid) / e_coercive - 1) < 1e-8

# ---------- speed: formula against shooting and time integration ----------
v_limit = np.sqrt(1.5 * a * g) / drag
table = []
for trial in (0.5 * MV_CM, 1.0 * MV_CM, 1.8 * MV_CM):
    v_formula = formula_speed(trial, *pars)
    v_shoot = shooting_speed(trial, *pars)
    v_sine = 2 * v_limit * np.sin(np.arcsin(trial / e_coercive) / 3)
    v_sim, _, x_sim, p_sim = simulated_speed(
        trial, *pars, 0.1 * ell, 80 * ell, 40 * tau)
    assert abs(v_formula / v_shoot - 1) < 1e-6
    assert abs(v_sine / v_shoot - 1) < 1e-6
    assert abs(v_sim / v_formula - 1) < 5e-3  # second-order grid error
    v_linear = 2 / 3 * v_limit * trial / e_coercive
    table.append((trial, v_formula, v_shoot, v_sim, v_linear))
    if trial == field:
        x_keep, p_keep, v_plane_sim = x_sim, p_sim, v_sim

other = (3.1e9, 4.0e10, 2.3e-9, 0.7)  # unrelated coefficients
assert abs(formula_speed(-0.9e8, *other)
           / shooting_speed(-0.9e8, *other) - 1) < 1e-6
weak = 0.01 * e_coercive
assert abs(2 / 3 * v_limit * 0.01 / shooting_speed(weak, *pars) - 1) < 1e-3

# only one speed: the mismatch of the two branches rises steadily with v
scan = [branch_mismatch(v, field, *pars)
        for v in np.linspace(-2, 2, 13) * v_limit]
assert np.all(np.diff(scan) > 0) and scan[0] < 0 < scan[-1]

# ---------- profile, power balance, stability ----------
p1, p2, p3 = roots_of(field, a, b)
span, k = p3 - p1, np.sqrt(b / (2 * g))
half_width = 2 / (k * span)
speed = formula_speed(field, *pars)


def profile(xi, width):
    return (p1 + p3) / 2 - span / 2 * np.tanh(xi / width)


centre = wall_position(p_keep, x_keep[1])
profile_error = np.max(np.abs(
    p_keep - profile(x_keep - centre, half_width))) / span
assert profile_error < 5e-3


def density(p):
    return -a * p**2 / 2 + b * p**4 / 4 - field * p


slope_integral = k * span**3 / 6
slope_sim = np.sum(np.gradient(p_keep, x_keep)**2) * x_keep[1]
pressure = density(p1) - density(p3)
assert abs(slope_sim / slope_integral - 1) < 1e-2
assert abs(drag * v_plane_sim * slope_sim / pressure - 1) < 1e-2

h = 0.05 * ell
xi = np.arange(-20 * ell, 20 * ell, h)
diagonal = (a - 3 * b * profile(xi, half_width)**2
            - (drag * speed)**2 / (4 * g) - 2 * g / h**2)
modes = eigh_tridiagonal(diagonal, np.full(xi.size - 1, g / h**2),
                         eigvals_only=True, select="i",
                         select_range=(xi.size - 2, xi.size - 1)) / a
assert abs(modes[1]) < 3e-3 and modes[0] < -0.5

# ---------- curvature of a cylindrical domain ----------
inner = 30 * ell
v_curved, place, _, _ = simulated_speed(
    field, *pars, 0.1 * ell, 80 * ell, 40 * tau, inner=inner)
loss_ratio = (v_plane_sim - v_curved) * drag * (inner + place) / g
assert abs(loss_ratio - 1) < 0.08  # next order in wall width over radius
curvature_loss = g / (drag * 10 * NM)

# ---------- inertia: residual of the full equation for a moving wave ------


def inertial_speed(mass):
    return speed / np.sqrt(1 + mass * speed**2 / g)


def inertial_residual(mass):
    v = inertial_speed(mass)
    width = 2 / (np.sqrt(b / (2 * (g - mass * v**2))) * span)
    x = np.linspace(-4, 4, 81) * width
    dx, dt = 1e-3 * width, 1e-3 * width / v

    def wave(shift_x, shift_t):
        return profile(x + shift_x - v * shift_t, width)

    mid = wave(0, 0)
    p_tt = (wave(0, dt) - 2 * mid + wave(0, -dt)) / dt**2
    p_t = (wave(0, dt) - wave(0, -dt)) / (2 * dt)
    p_xx = (wave(dx, 0) - 2 * mid + wave(-dx, 0)) / dx**2
    rest = (mass * p_tt + drag * p_t - g * p_xx
            - a * mid + b * mid**3 - field)
    return np.max(np.abs(rest)) / (a * p_zero)


assert inertial_residual(0.0) < 1e-4
assert inertial_residual(g / speed**2) < 1e-4
mode_frequency = 5e12
mass = 2 * a / (2 * np.pi * mode_frequency)**2
inertia_change = mass * speed**2 / (2 * g)

# ---------- lattice discreteness ----------
cell = 0.5 * NM
v_lattice = simulated_speed(field, *pars, cell, 200 * cell, 200 * tau)[0]
assert v_lattice > 0


def depinning_field(g_weak):
    start = np.where(np.arange(40) < 8, 1.0, -1.0) * p_zero
    low, high = 0.0, e_coercive
    for _ in range(9):
        trial = (low + high) / 2
        end = evolve(start, trial, a, b, g_weak, drag, cell,
                     400 * tau, cap=0.1)
        if np.sum(end > 0) >= 12:
            high = trial
        else:
            low = trial
    return (low + high) / 2


pinning = [(f * g, np.sqrt(2 * f * g / a), depinning_field(f * g))
           for f in (0.2, 0.1, 0.05)]
assert pinning[0][2] < pinning[1][2] < pinning[2][2]

# ---------- critical nucleus: cylinder through the film ----------
e_red = field / (a * p_zero)
u1, u2, u3 = np.array([p1, p2, p3]) / p_zero


def reduced_density(u):
    return -u**2 / 2 + u**4 / 4 - e_red * u


def radial(r, y):
    u, s = y[0], y[1]
    return [s, -s / r - u + u**3 - e_red, r * s**2,
            r * (reduced_density(u) - reduced_density(u1))]


def passes(r, y):
    return y[0] - u1


def turns(r, y):
    return y[1]


passes.terminal, passes.direction = True, -1
turns.terminal, turns.direction = True, 1
lower, upper = u2 + 0.01, u3 - 1e-9
for _ in range(45):
    top = (lower + upper) / 2
    r0 = 1e-3
    s0 = -(top - top**3 + e_red) * r0 / 2
    nucleus = solve_ivp(radial, (r0, 80), [top, s0, 0, 0], method="DOP853",
                        rtol=1e-9, atol=1e-12, events=(passes, turns))
    if nucleus.t_events[0].size:
        upper = top
    else:
        lower = top
gradient_part, bulk_part = nucleus.y[2, -1], nucleus.y[3, -1]
assert abs(bulk_part) < 1e-2 * gradient_part  # scaling (virial) condition
barrier = np.pi * thickness * g * p_zero**2 * gradient_part

# ---------- thermal wandering, interface layer, warming ----------
kt = const.k * temperature
patch = (10 * NM)**2
diffusion = kt / (patch * drag * slope_integral)
wander = np.sqrt(2 * diffusion * travel / speed)
layer, eps_layer = 0.5 * NM, 25.0
shift = p_zero * layer / (const.epsilon_0 * eps_layer * (thickness + layer))
v_before = formula_speed(field + shift, *pars)
v_after = formula_speed(field - shift, *pars)
t_curie, t_hot = 750.0, 358.0
a_hot = a * (t_curie - t_hot) / (t_curie - temperature)
assert field < 2 * a_hot / 3 * np.sqrt(a_hot / (3 * b))
v_hot = formula_speed(field, a_hot, b, g, drag)
breakdown = 4 * MV_CM

# ---------- output ----------
print(f"input: zero-field polarization {p_zero/UC_CM2:.1f} uC/cm2")
print(f"input: intrinsic coercive field {e_coercive/MV_CM:.2f} MV/cm")
print(f"input: applied field {field/MV_CM:.2f} MV/cm")
print(f"input: g {g:.2e} V m3/C, drag {drag*100:.0f} ohm cm")
print(f"input: film {thickness/NM:.0f} nm, temperature {temperature:.0f} K")
print(f"a = {a:.4e} V m/C, b = {b:.4e} V m5/C3")
print(f"relaxation scale drag/a = {tau*1e9:.4f} ns")
print(f"P1, P2, P3 = {p1/UC_CM2:.3f}, {p2/UC_CM2:.3f}, "
      f"{p3/UC_CM2:.3f} uC/cm2")
print(f"P1+P3-2*P2 = {(p1+p3-2*p2)/UC_CM2:.3f} uC/cm2")
print(f"prefactor sqrt(g*b/2)/drag = {np.sqrt(g*b/2)/drag:.3f} m3/(C s)")
print(f"wall speed = {speed:.4f} m/s (same number in nm/ns)")
print(f"time to travel {travel/NM:.0f} nm = {travel/speed*1e9:.3f} ns")
print(f"tanh half-width = {half_width/NM:.4f} nm")
print(f"limiting speed at coercive field = {v_limit:.4f} m/s")
print("field MV/cm: formula, shooting, simulation, linear law (m/s)")
for row in table:
    print(f"  {row[0]/MV_CM:.1f}: " + ", ".join(f"{v:.4f}" for v in row[1:]))
print(f"profile error / (P3-P1), simulation = {profile_error:.1e}")
print(f"driving pressure f(P1)-f(P3) = {pressure/1e6:.3f} MPa")
print(f"rough pressure 2*P0*E = {2*p_zero*field/1e6:.3f} MPa")
print(f"top two growth rates, units a/drag = {modes[1]:.1e}, {modes[0]:.3f}")
print("neglected effects:")
print(f"curvature loss at R = 10 nm = {curvature_loss:.3f} m/s")
print(f"simulated / first-order curvature loss = {loss_ratio:.3f}")
print(f"inertia, mode {mode_frequency/1e12:.0f} THz: "
      f"relative slowing {inertia_change:.1e}")
print(f"lattice spacing {cell/NM:.1f} nm: speed {v_lattice:.4f} m/s")
print("weaker g (V m3/C): zero-field half-width nm, depinning MV/cm")
for g_weak, width, e_pin in pinning:
    print(f"  {g_weak:.1e}: {width/NM:.3f}, {e_pin/MV_CM:.2f}")
print(f"nucleus barrier = {barrier/const.e:.2f} eV = {barrier/kt:.0f} kT")
print(f"thermal wander, 10 nm x 10 nm patch = {wander/NM:.3f} nm")
print(f"interface layer {layer/NM:.1f} nm, permittivity {eps_layer:.0f}: "
      f"field shift {shift/MV_CM:.3f} MV/cm")
print(f"speed with shift added, removed = {v_before:.3f}, {v_after:.3f} m/s")
print(f"assumed Curie scale {t_curie:.0f} K: "
      f"speed at {t_hot:.0f} K = {v_hot:.3f} m/s")
print(f"assumed rough breakdown {breakdown/MV_CM:.0f} MV/cm: "
      f"applied/breakdown = {field/breakdown:.2f}")
print("all tests passed")
```

Printed output:

```
input: zero-field polarization 20.0 uC/cm2
input: intrinsic coercive field 2.00 MV/cm
input: applied field 1.00 MV/cm
input: g 1.00e-09 V m3/C, drag 30 ohm cm
input: film 10 nm, temperature 300 K
a = 2.5981e+09 V m/C, b = 6.4952e+10 V m5/C3
relaxation scale drag/a = 0.1155 ns
P1, P2, P3 = -17.691, -4.010, 21.701 uC/cm2
P1+P3-2*P2 = 12.031 uC/cm2
prefactor sqrt(g*b/2)/drag = 18.996 m3/(C s)
wall speed = 2.2853 m/s (same number in nm/ns)
time to travel 10 nm = 4.376 ns
tanh half-width = 0.8909 nm
limiting speed at coercive field = 6.5804 m/s
field MV/cm: formula, shooting, simulation, linear law (m/s)
  0.5: 1.1072, 1.1072, 1.1066, 1.0967
  1.0: 2.2853, 2.2853, 2.2840, 2.1935
  1.8: 4.7991, 4.7991, 4.7948, 3.9482
profile error / (P3-P1), simulation = 1.7e-04
driving pressure f(P1)-f(P3) = 39.805 MPa
rough pressure 2*P0*E = 40.000 MPa
top two growth rates, units a/drag = 1.1e-04, -1.319
neglected effects:
curvature loss at R = 10 nm = 0.333 m/s
simulated / first-order curvature loss = 0.996
inertia, mode 5 THz: relative slowing 1.4e-08
lattice spacing 0.5 nm: speed 2.2104 m/s
weaker g (V m3/C): zero-field half-width nm, depinning MV/cm
  2.0e-10: 0.392, 0.49
  1.0e-10: 0.277, 1.03
  5.0e-11: 0.196, 1.45
nucleus barrier = 14.25 eV = 551 kT
thermal wander, 10 nm x 10 nm patch = 0.144 nm
interface layer 0.5 nm, permittivity 25: field shift 0.430 MV/cm
speed with shift added, removed = 3.455, 1.265 m/s
assumed Curie scale 750 K: speed at 358 K = 2.690 m/s
assumed rough breakdown 4 MV/cm: applied/breakdown = 0.25
all tests passed
```
